# Why tunnelling electrons cannot ionise silica below about twelve volts: test program

```python
"""
Result under test: an electron tunnelling from the silicon band edge into silica
has kinetic energy at most V - PHI at the anode, so making a free electron-hole
pair inside the oxide (cost at least GAP), without field-assisted tunnelling,
needs an oxide voltage V >= PHI + GAP,
whatever the field F = V/d. A bound pair costs less than GAP and is left out.
Symbols: PHI barrier, GAP oxide gap (eV); V oxide voltage (V); d thickness (nm);
F field (V/nm, 1 V/nm = 10 MV/cm); M_OX, M_HOLE oxide electron and hole masses;
HB = hbar^2/m0 (eV nm^2). Energies start at the cathode silicon band edge.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize
from scipy.special import airy, ai_zeros
from scipy.stats import skellam

HB = sc.hbar**2 / sc.m_e / sc.e * 1e18
EPS0 = sc.epsilon_0 / sc.e * 1e-9          # elementary charges / (V nm)
COUL = 1 / (4 * np.pi * EPS0)              # e^2/(4 pi eps0), eV nm
PHI, GAP = 3.1, 9.0
M_OX, M_HOLE = 0.5, 5.0
M_Z, M_T, VALLEYS = 0.916, 0.19, 2         # silicon (100), lowest subband
EPS_OX, EPS_SI, EPS_OPT = 3.9, 11.7, 2.1
TEMP, PHONON, FREE_PATH = 400.0, 0.153, 1.0
V_EX, D_EX, D_THIN, D_THICK = 10.0, 10.0, 8.0, 14.0
F_EX, F_THIN = V_EX / D_EX, V_EX / D_THIN
KT = sc.k * TEMP / sc.e


# Exact outgoing wave in the tilted oxide band
def outgoing(x, energy, field):
    scale = (HB * field**2 / (2 * M_OX))**(1 / 3)
    a, da, b, db = airy((PHI - energy - field * x) / scale)
    return b + 1j * a, -(field / scale) * (db + 1j * da)


def anode_kinetic(thickness):
    psi, dpsi = outgoing(thickness, 0.0, V_EX / thickness)
    return HB * (dpsi / psi).imag**2 / (2 * M_OX)


k_wave = [anode_kinetic(d) for d in (D_THIN, D_EX, 12.5)]
k_max = V_EX - PHI
assert max(abs(k - k_max) for k in k_wave) < 0.005


# Field dependence of transmission: exact matching against the exponent
def exponent(barrier, field):
    return 4 / 3 * np.sqrt(2 * M_OX / HB) * barrier**1.5 / field


def exact_transmission(energy, field):
    psi, dpsi = outgoing(0.0, energy, field)
    k = np.sqrt(2 * M_Z * energy / HB)
    incident = 0.5 * (psi + M_Z * dpsi / (1j * k * M_OX))
    flux = (np.conj(psi) * dpsi).imag / M_OX
    return flux / (k * abs(incident)**2 / M_Z)


e_in = 0.2
log_exact = np.log(exact_transmission(e_in, F_THIN)
                   / exact_transmission(e_in, F_EX))
log_wkb = exponent(PHI - e_in, F_EX) - exponent(PHI - e_in, F_THIN)
assert abs(log_exact - log_wkb) < 0.05
gain = np.exp(exponent(PHI, F_EX) - exponent(PHI, F_THIN))


# Threshold voltages from explicit level bookkeeping
def surplus(v, start, into_anode):
    drop = np.linspace(0, v, 201)          # potential drop at the birth point
    conduction = PHI - drop
    valence = conduction - GAP
    if into_anode:
        return start + valence[-1] - 2 * (-v)
    return np.max(start + valence - 2 * conduction)


v_tunnel = brentq(surplus, 0.1, 40, args=(0.0, False))
v_over = brentq(surplus, 0.1, 40, args=(PHI, False))
v_anode = brentq(surplus, 0.1, 40, args=(0.0, True))
assert abs(v_tunnel - (PHI + GAP)) < 1e-8
assert abs(v_over - GAP) < 1e-8
assert abs(v_anode - (GAP - PHI)) < 1e-8


# Momentum-conserving threshold by minimising over the final momenta
# (parabolic bands, only a rough model at these energies)
def pair_surplus(kinetic, m_hole):
    k0 = np.array([np.sqrt(2 * M_OX * kinetic), 0, 0])

    def final(p):
        k1, k2 = p[:3], p[3:]
        kh = k0 - k1 - k2
        return (k1 @ k1 + k2 @ k2) / (2 * M_OX) + kh @ kh / (2 * m_hole)
    return kinetic - GAP - minimize(final, np.full(6, 0.1)).fun


def pair_threshold(m_hole):
    return GAP * (2 * M_OX + m_hole) / (M_OX + m_hole)


for mh in (M_OX, M_HOLE):
    numeric = brentq(pair_surplus, GAP, 2 * GAP, args=(mh,))
    assert abs(numeric - pair_threshold(mh)) < 1e-3


# Image force: barrier shape changes the current
def barrier_action(image):
    root = np.sqrt(PHI**2 - 4 * image * F_EX)
    left, right = (PHI - root) / (2 * F_EX), (PHI + root) / (2 * F_EX)

    def kappa(x):
        height = PHI - F_EX * x - (image / x if image else 0.0)
        return 2 * np.sqrt(2 * M_OX / HB * max(height, 0.0))
    return quad(kappa, left, right, limit=200)[0]


image = COUL / (4 * EPS_OPT) * (EPS_SI - EPS_OPT) / (EPS_SI + EPS_OPT)
assert abs(barrier_action(0.0) - exponent(PHI, F_EX)) < 1e-4
image_gain = np.exp(barrier_action(0.0) - barrier_action(image))

# Positive trapped sheet: when does the band edge dip below its anode value?
x_sheet = 0.8 * D_EX
sheet_crit = EPS_OX * EPS0 * V_EX / x_sheet


def highest_potential(sheet):
    n = 999
    h = D_EX / (n + 1)
    bands = np.ones((3, n))
    bands[1] = -2
    rhs = np.zeros(n)
    rhs[round(x_sheet / h) - 1] = -h * sheet / (EPS_OX * EPS0)
    rhs[-1] -= V_EX
    return solve_banded((1, 1), bands, rhs).max()


assert highest_potential(0.98 * sheet_crit) < V_EX
assert highest_potential(1.02 * sheet_crit) > V_EX


# Field-assisted creation with both electrons emerging inside the oxide.
# Local model: the primary electron loses its energy where the pair is born, and
# Coulomb forces between the products are left out. The hole is held still.
# A finite-range coupling can
# halve the exponent, which makes the factors far larger and the widths greater.
def assisted_exponent(short, field):
    return 4 / 3 * np.sqrt(M_OX / HB) * (2 * short)**1.5 / field


def assisted_search(short, field):
    best = np.inf
    for s in np.linspace(short / field, 2 * short / field, 15):
        deficit = short + field * s
        for x1 in np.linspace(short / field, s, 15):
            x2 = deficit / field - x1
            length = np.hypot(x1, x2)
            val = quad(lambda t: 2 * length * np.sqrt(
                2 * M_OX / HB * deficit * (1 - t)), 0, 1)[0]
            best = min(best, val)
    return best


for short, field in ((1.0, F_EX), (2.1, F_THIN)):
    ratio = assisted_search(short, field) / assisted_exponent(short, field)
    assert abs(ratio - 1) < 1e-3


def soft_width(field):
    return brentq(lambda s: assisted_exponent(s, field) - np.log(1e3), 1e-4, 9)


assert abs(soft_width(2 * F_EX) / soft_width(F_EX) - 2**(2 / 3)) < 1e-6

# Starting energy in the degenerate cathode layer, without heavy doping.
# All the charge is put in one subband. Higher subbands fill too, which lowers the
# Fermi level to about 0.43 eV at 10 MV/cm.
f_si = F_EX * EPS_OX / EPS_SI
density = EPS_OX * EPS0 * F_EX
filling = density * np.pi * HB / (VALLEYS * M_T)
box = 400.0
kgrid = 2 * np.pi / box * np.arange(-100, 101)
inside = HB * (kgrid[:, None]**2 + kgrid[None, :]**2) / (2 * M_T) < filling
assert abs(2 * VALLEYS * inside.sum() / box**2 / density - 1) < 0.02

e_well = -ai_zeros(1)[0][0] * (HB * f_si**2 / (2 * M_Z))**(1 / 3)
n_grid, length_si = 1500, 12.0
h = length_si / (n_grid + 1)
x = h * np.arange(1, n_grid + 1)
hop = HB / (2 * M_Z * h**2)


def ground(potential):
    val, vec = eigh_tridiagonal(2 * hop + potential, np.full(n_grid - 1, -hop),
                                select='i', select_range=(0, 0))
    return val[0], vec[:, 0]**2 / h


assert abs(ground(f_si * x)[0] - e_well) < 1e-3
pot = f_si * x
change = np.inf
for _ in range(250):
    e_hartree, rho = ground(pot)
    full_rho = np.concatenate(([0.0], rho))
    enclosed = cumulative_trapezoid(full_rho, dx=h, initial=0)
    new = cumulative_trapezoid(f_si * (1 - enclosed), dx=h, initial=0)[1:]
    change = np.max(abs(new - pot))
    if change < 1e-6:
        break
    pot = pot + 0.3 * (new - pot)
assert change < 1e-6 and e_hartree < e_well
start_bound = e_well + filling
start_hartree = e_hartree + filling


# Thermal tail of the tunnelling electrons above the Fermi level. Rough estimate:
# all the extra energy is counted as motion normal to the interface, and the
# separate subbands are left out.
def tail(e):
    top = PHI - start_bound
    return (np.log(2) - np.logaddexp(0, e / KT) + exponent(top, F_EX)
            - exponent(top - e, F_EX) + np.log(1e3))


thermal = brentq(tail, 0.0, 2.0)

# Phonon loss along the forward path, checked by simulated free flights
path = D_EX - PHI / F_EX
bose = 1 / np.expm1(PHONON / KT)
emit, absorb = path / FREE_PATH, path / FREE_PATH * bose / (bose + 1)
loss = PHONON * (emit - absorb)
rng = np.random.default_rng(1)
flights = rng.exponential(path / (emit + absorb), (20000, 60))
happened = np.cumsum(flights, axis=1) < path
sign = np.where(rng.random(happened.shape) < absorb / (emit + absorb), -1, 1)
loss_sim = PHONON * np.mean(np.sum(happened * sign, axis=1))
assert abs(loss_sim / loss - 1) < 0.02
net_gain = skellam.sf(0, absorb, emit)

shortfall = GAP - k_max
short_raised = shortfall - start_bound
to_uc = sc.e * 1e14 * 1e6                  # e/nm^2 to uC/cm^2

print(f"barrier {PHI:.1f} eV, oxide gap {GAP:.1f} eV")
print(f"masses: oxide electron {M_OX}, oxide hole {M_HOLE} (free mass)")
print(f"silicon masses: normal {M_Z}, in-plane {M_T}; valleys {VALLEYS}")
print(f"permittivities: oxide {EPS_OX}, silicon {EPS_SI}, optical {EPS_OPT}")
print(f"temperature {TEMP:.0f} K, thermal energy {KT:.4f} eV")
print(f"threshold, tunnelling from band edge: {v_tunnel:.1f} V")
print(f"threshold, electron lifted to barrier top: {v_over:.1f} V")
print(f"threshold, hole in oxide, electrons in anode conduction band: {v_anode:.1f} V")
print(f"pair cost with momentum conserved: {pair_threshold(M_HOLE):.2f} eV")
print(f"pair cost for equal masses: {pair_threshold(M_OX):.2f} eV")
print(f"voltage with momentum conserved: {PHI+pair_threshold(M_HOLE):.2f} V")
print(f"example oxide voltage: {V_EX:.1f} V")
print(f"thicknesses: {D_EX:.1f} nm and {D_THIN:.1f} nm")
print(f"fields: {10*F_EX:.1f} MV/cm and {10*F_THIN:.1f} MV/cm")
print(f"greatest kinetic energy, formula: {k_max:.2f} eV")
print(f"kinetic energy from exact wave, {D_EX:.1f} nm: {k_wave[1]:.4f} eV")
print(f"kinetic energy from exact wave, {D_THIN:.1f} nm: {k_wave[0]:.4f} eV")
print(f"kinetic energy from exact wave, 12.5 nm: {k_wave[2]:.4f} eV")
print(f"shortfall below the gap: {shortfall:.2f} eV")
print(f"tunnel exit from cathode, {D_EX:.1f} nm oxide: {PHI/F_EX:.2f} nm")
print(f"tunnel exit from cathode, {D_THIN:.1f} nm oxide: {PHI/F_THIN:.2f} nm")
print(f"tunnelling exponent, {D_EX:.1f} nm oxide: {exponent(PHI,F_EX):.2f}")
print(f"tunnelling exponent, {D_THIN:.1f} nm oxide: {exponent(PHI,F_THIN):.2f}")
print(f"transmission gain from thinning: {gain:.0f} times")
print(f"log gain at {e_in} eV: exact {log_exact:.3f}, formula {log_wkb:.3f}")
print(f"thick oxide: {D_THICK:.1f} nm, {F_EX*D_THICK:.1f} V at same field")
print(f"thick oxide greatest kinetic energy: {F_EX*D_THICK-PHI:.2f} eV")
print(f"thickness for threshold at 10 MV/cm: {v_tunnel/F_EX:.1f} nm")
print(f"transmission gain from single cathode image: {image_gain:.2f} times")
print(f"cathode image shift of band edge at anode: {image/D_EX:.4f} eV")
print(f"trapped sheet position: {x_sheet:.1f} nm from cathode")
print(f"critical trapped sheet: {sheet_crit*to_uc:.2f} uC/cm2")
print(f"cathode sheet charge: {density*to_uc:.2f} uC/cm2")
print(f"cathode level, triangular-well bound: {e_well:.3f} eV")
print(f"cathode level, self-consistent with one subband: {e_hartree:.3f} eV")
print(f"cathode filling energy, one subband: {filling:.3f} eV")
print(f"starting energy, upper bound: {start_bound:.3f} eV")
print(f"starting energy, self-consistent with one subband: {start_hartree:.3f} eV")
print(f"threshold with starting-energy bound, ten MV/cm: {v_tunnel-start_bound:.2f} V")
print(f"thermal tail, down to 1/1000: {thermal:.3f} eV")
print(f"field-assisted width to 1/1000, local model, 10 MV/cm: {soft_width(F_EX):.3f} eV")
print(f"same width at 12.5 MV/cm: {soft_width(F_THIN):.3f} eV")
print(f"assisted factor, local model, example: {np.exp(-assisted_exponent(shortfall,F_EX)):.1e}")
print(f"shortfall with raised start: {short_raised:.2f} eV")
print(f"assisted factor, local model, raised: {np.exp(-assisted_exponent(short_raised,F_EX)):.1e}")
print(f"phonon energy {PHONON} eV, emission free path {FREE_PATH} nm")
print(f"path in oxide conduction band: {path:.2f} nm")
print(f"mean phonon loss: {loss:.2f} eV (simulated {loss_sim:.2f} eV)")
print(f"probability of net phonon gain: {net_gain:.1e}")
print("no test failed")
```

It prints:

```
barrier 3.1 eV, oxide gap 9.0 eV
masses: oxide electron 0.5, oxide hole 5.0 (free mass)
silicon masses: normal 0.916, in-plane 0.19; valleys 2
permittivities: oxide 3.9, silicon 11.7, optical 2.1
temperature 400 K, thermal energy 0.0345 eV
threshold, tunnelling from band edge: 12.1 V
threshold, electron lifted to barrier top: 9.0 V
threshold, hole in oxide, electrons in anode conduction band: 5.9 V
pair cost with momentum conserved: 9.82 eV
pair cost for equal masses: 13.50 eV
voltage with momentum conserved: 12.92 V
example oxide voltage: 10.0 V
thicknesses: 10.0 nm and 8.0 nm
fields: 10.0 MV/cm and 12.5 MV/cm
greatest kinetic energy, formula: 6.90 eV
kinetic energy from exact wave, 10.0 nm: 6.9005 eV
kinetic energy from exact wave, 8.0 nm: 6.9008 eV
kinetic energy from exact wave, 12.5 nm: 6.9003 eV
shortfall below the gap: 2.10 eV
tunnel exit from cathode, 10.0 nm oxide: 3.10 nm
tunnel exit from cathode, 8.0 nm oxide: 2.48 nm
tunnelling exponent, 10.0 nm oxide: 26.36
tunnelling exponent, 8.0 nm oxide: 21.09
transmission gain from thinning: 195 times
log gain at 0.2 eV: exact 4.775, formula 4.771
thick oxide: 14.0 nm, 14.0 V at same field
thick oxide greatest kinetic energy: 10.90 eV
thickness for threshold at 10 MV/cm: 12.1 nm
transmission gain from single cathode image: 7.45 times
cathode image shift of band edge at anode: 0.0119 eV
trapped sheet position: 8.0 nm from cathode
critical trapped sheet: 4.32 uC/cm2
cathode sheet charge: 3.45 uC/cm2
cathode level, triangular-well bound: 0.389 eV
cathode level, self-consistent with one subband: 0.332 eV
cathode filling energy, one subband: 0.136 eV
starting energy, upper bound: 0.525 eV
starting energy, self-consistent with one subband: 0.468 eV
threshold with starting-energy bound, ten MV/cm: 11.57 V
thermal tail, down to 1/1000: 0.425 eV
field-assisted width to 1/1000, local model, 10 MV/cm: 0.800 eV
same width at 12.5 MV/cm: 0.928 eV
assisted factor, local model, example: 1.7e-13
shortfall with raised start: 1.57 eV
assisted factor, local model, raised: 5.1e-09
phonon energy 0.153 eV, emission free path 1.0 nm
path in oxide conduction band: 6.90 nm
mean phonon loss: 1.04 eV (simulated 1.04 eV)
probability of net phonon gain: 1.0e-04
no test failed
```
